# Equivalence of ballistic Green function and quantum transmitting boundary calculations

## 1. Definitions and conventions

A device with Hamiltonian matrix $H$ is joined to a left lead $L$ and a right lead $R$. In either lead, slices are counted outward: $p=0$ is the device's end slice and $p\ge1$ are lead slices. Each slice has $M$ orthonormal orbitals. The lead has on-slice block $h=h^\dagger$ and coupling $c=H_{p,p+1}$, so $H_{p+1,p}=c^\dagger$. At real energy $E$ its wave equation is

$$(E-h)\psi_p=c\,\psi_{p+1}+c^\dagger\psi_{p-1},\qquad p\ge1. \tag{1}$$

A mode $\psi_p=u\mu^p$ satisfies $(E-h-c\mu-c^\dagger\mu^{-1})u=0$. It propagates if $|\mu|=1$ and decays outward if $|\mu|<1$.

Let $g$ be the surface block (slice 1) of the isolated lead's retarded Green function, and let

$$\Sigma=c\,g\,c^\dagger,\qquad \Gamma=i(\Sigma-\Sigma^\dagger),\qquad G=(E-H-\Sigma_L-\Sigma_R)^{-1}.$$

Each $\Sigma$ acts on its own end slice and is padded with zeros elsewhere. For an incoming propagating mode $n$ of lead $L$, define

$$J_n=2\,\mathrm{Im}(u_n^\dagger c\mu_nu_n)>0 .$$

This is $\hbar$ times the incident flux. If $\psi_n$ is the device part of the scattering state with incident vector $u_n$, the result is

$$\boxed{G\Gamma_LG^\dagger=\sum_{n=1}^{N_p}\frac{\psi_n\psi_n^\dagger}{J_n}} \tag{2}$$

with one term per **incoming** propagating mode of lead $L$. In atomic units $\psi_n/\sqrt{J_n}$ has unit incident flux; with $\hbar$ restored, its flux is $1/\hbar$.

The proof assumes that $c$ is invertible, that $E$ is not a band edge (propagating modes have nonzero velocity), that the isolated leads have no surface state at $E$, and that $G$ exists. The last condition excludes a bound state of the joined system at $E$, including one with decaying tails in the leads. Neither transverse orthogonality nor time-reversal symmetry is assumed.

## 2. The flux form

For two lead solutions $\phi,\psi$ at the same $E$, define

$$W_p(\phi,\psi)=-i\left[\phi_p^\dagger c\psi_{p+1}-\phi_{p+1}^\dagger c^\dagger\psi_p\right]. \tag{3}$$

Multiply (1) for $\psi$ by $\phi_p^\dagger$, and the adjoint of (1) for $\phi$ by $\psi_p$. Both left sides are $\phi_p^\dagger(E-h)\psi_p$, so

$$\phi_p^\dagger c\psi_{p+1}+\phi_p^\dagger c^\dagger\psi_{p-1}
=\phi_{p+1}^\dagger c^\dagger\psi_p+\phi_{p-1}^\dagger c\psi_p .$$

Rearranging gives $W_p=W_{p-1}$, and the index can be dropped. For $\phi=\psi$,

$$W(\psi,\psi)=2\,\mathrm{Im}(\psi_p^\dagger c\psi_{p+1}).$$

The Schrödinger equation gives $\hbar\,d(\psi_p^\dagger\psi_p)/dt=2\,\mathrm{Im}[\psi_p^\dagger(H\psi)_p]$. The part due to slice $p+1$ is $W(\psi,\psi)$, which is therefore $\hbar$ times the inward flux.

Between two modes, $W$ is proportional to $(\mu_m^*\mu_n)^p$. Since it cannot depend on $p$, it vanishes unless $\mu_m^*\mu_n=1$. Propagating modes with different $\mu$ are thus flux-orthogonal. A decaying solution has zero $W$ with any bounded solution, as letting $p\to\infty$ shows. Within a group of equal $\mu$, the vectors must be chosen to diagonalise the Hermitian form $W$.

**Mode count.** Because $c$ is invertible, $(\psi_0,\psi_1)$ fixes a solution, so the solution space has dimension $2M$. On it $W$ has the matrix

$$\begin{pmatrix}0&-ic\\ ic^\dagger&0\end{pmatrix},$$

whose eigenvalues are plus and minus the singular values of $c$: $M$ positive and $M$ negative. Decaying solutions have zero $W$ among themselves and with propagating ones. Continuing the ideal lead to $p\to-\infty$ shows the same for growing solutions. As $W$ is nondegenerate, decaying and growing solutions must pair with each other. They are equal in number, say $d$, and together supply $d$ positive and $d$ negative directions. This leaves $N_p=M-d$ incoming and $N_p$ outgoing propagating modes.

**Which modes are outgoing.** Put $\mu=e^{i\theta}$ and $u^\dagger u=1$. Differentiating $E=u^\dagger(h+ce^{i\theta}+c^\dagger e^{-i\theta})u$, with no contribution from the change of the normalised eigenvector, gives

$$\frac{dE}{d\theta}=i\left(u^\dagger c\mu u-\text{c.c.}\right)=-2\,\mathrm{Im}(u^\dagger c\mu u)=-W(u,u). \tag{4}$$

The retarded prescription $E\to E+i\eta$ shifts $\theta$ by $i\eta/(dE/d\theta)$. The mode then decays outward if $dE/d\theta>0$, that is, if its flux is outward. The retarded lead response therefore contains the $N_p$ outward-propagating and $d$ decaying solutions, $M$ in all.

## 3. Self-energy and boundary source

Let the columns of $U$ be the slice-0 vectors of these $M$ outgoing solutions. To see that $U$ is invertible, suppose $Ua=0$. The corresponding solution has $\psi_0=0$, so (3) at $p=0$ gives $W(\psi,\psi)=0$. But $W(\psi,\psi)$ is also minus the sum of $|a_m|^2|J_m|$ over outward-propagating modes, so their amplitudes vanish. What remains decays and has $\psi_0=0$: it is a surface state of the isolated lead, excluded by assumption, or zero. Hence $a=0$.

An outgoing solution is therefore fixed by $\psi_0$, and we may write $\psi_1=F\psi_0$. For ordinary modes $Fu=\mu u$. The lead equation with $\psi_0$ as its source gives $\psi_1=gc^\dagger\psi_0$, so

$$F=gc^\dagger,\qquad \Sigma=cF. \tag{5}$$

With mode $n$ incident from the left, $\psi_0=u_n+\chi_0$, where $\chi$ is outgoing. Then

$$c\psi_1=c\mu_nu_n+cF(\psi_0-u_n)
=\Sigma_L\psi_0+(c\mu_n-\Sigma_L)u_n .$$

The device equation on the left end slice is $E\psi_0=(H\psi)_0+c\psi_1$. On the right the wave is purely outgoing and contributes $\Sigma_R\psi$. Therefore

$$(E-H-\Sigma_L-\Sigma_R)\psi_n=s_n,\qquad s_n=(c\mu_n-\Sigma_L)u_n, \tag{6}$$

where $s_n$ is nonzero only on the left end slice. This is the quantum transmitting boundary equation, with solution $\psi_n=Gs_n$.

## 4. Factorising the broadening matrix

Take any outgoing solution with $\phi_0=v$, $\phi_1=Fv$, and the incoming mode $u_n\mu_n^p$. Their flux form vanishes by Section 2. Evaluated at $p=0$, it reads

$$0=-i\left[v^\dagger c\mu_nu_n-v^\dagger F^\dagger c^\dagger u_n\right]
=-iv^\dagger(c\mu_n-\Sigma_L^\dagger)u_n .$$

The $M$ choices of $v$ are linearly independent, so

$$c\mu_nu_n=\Sigma_L^\dagger u_n. \tag{7}$$

An incoming mode obeys the advanced boundary condition. Insertion in (6) gives

$$s_n=(\Sigma_L^\dagger-\Sigma_L)u_n=i\Gamma_Lu_n. \tag{8}$$

Two further evaluations of $W$ are needed. For outgoing vectors $v,w$,

$$W(w,v)=-iw^\dagger(\Sigma_L-\Sigma_L^\dagger)v=-w^\dagger\Gamma_Lv .$$

Hence $U^\dagger\Gamma_LU$ is diagonal on the propagating columns, with entries $|J_m|$, and zero on the decaying ones. So $\Gamma_L$ is non-negative and has rank $N_p$. For two incoming modes, (7) and its adjoint $\mu_m^*u_m^\dagger c^\dagger=u_m^\dagger\Sigma_L$ give

$$J_n\delta_{mn}=-iu_m^\dagger(c\mu_n-\mu_m^*c^\dagger)u_n
=-iu_m^\dagger(\Sigma_L^\dagger-\Sigma_L)u_n
=u_m^\dagger\Gamma_Lu_n. \tag{9}$$

Because $\Gamma_L\ge0$ has rank $N_p$, it can be written $\Gamma_L=BB^\dagger$ with $B$ of size $M\times N_p$. Set $b_n=B^\dagger u_n/\sqrt{J_n}$. Equation (9) says $b_m^\dagger b_n=\delta_{mn}$. These are $N_p$ orthonormal vectors in an $N_p$-dimensional space, so $\sum_nb_nb_n^\dagger=1$. Inserting this unit matrix,

$$\Gamma_L=B\Big(\sum_nb_nb_n^\dagger\Big)B^\dagger
=\sum_n\frac{\Gamma_Lu_nu_n^\dagger\Gamma_L}{J_n}
=\sum_n\frac{s_ns_n^\dagger}{J_n}. \tag{10}$$

The factors $i$ and $-i$ from (8) multiply to one. Multiplying by $G$ on the left and $G^\dagger$ on the right, with $\psi_n=Gs_n$, proves (2).

**Single chain.** Let $M=1$, $c=-t$ with $t>0$, and let the incoming mode be $\mu=e^{-ik}$, $0<k<\pi$. Then $\Sigma=-te^{ik}$ and $\Gamma=J=2t\sin k$. The source is $s=-te^{-ik}+te^{ik}=2it\sin k$, so $|s|^2/J=\Gamma$. In a uniform chain $|\psi|^2=1$ and each diagonal element of $G\Gamma_LG^\dagger$ is $1/(2t\sin k)$. It diverges at the band edges, where flux normalisation fails.

## 5. Observables and limits of the equivalence

**Transmission.** On the right the state is outgoing, so $\hbar$ times its outward flux is $\psi_n^\dagger\Gamma_R\psi_n$. From (2),

$$T=\mathrm{Tr}(\Gamma_RG\Gamma_LG^\dagger)
=\sum_n\frac{\psi_n^\dagger\Gamma_R\psi_n}{J_n}
=\sum_{mn}\frac{|t_{mn}|^2|J_m|}{J_n}, \tag{11}$$

where $t_{mn}$ is the amplitude of outgoing right mode $m$. Decaying modes enter the matching but carry no flux in this sum.

**Density.** Let $k=-\theta$ be the dimensionless inward wave number per slice and let $u_n$ have unit norm. Equation (4) gives $dE/dk=J_n$, hence

$$\int\frac{dE}{2\pi}f_L(E)\,[G\Gamma_LG^\dagger]_{ii}
=\sum_n\int\frac{dk}{2\pi}f_L(E_n(k))\,|\psi_{n,k}(i)|^2. \tag{12}$$

The $k$ integral covers incoming states. Its weight follows from a long lead of $N$ slices: the states are spaced by $2\pi/N$ in $k$ and each carries a factor $1/N$ in probability. Bound states are absent from both sides; if they are occupied, their density must be added separately.

**Both leads, and absorption.** From $G-G^\dagger=G[(G^\dagger)^{-1}-G^{-1}]G^\dagger$,

$$i(G-G^\dagger)=G(\Gamma_L+\Gamma_R)G^\dagger+iG(H-H^\dagger)G^\dagger. \tag{13}$$

For Hermitian $H$, the scattering states from both leads together give the full spectral function. An absorbing potential $-iw$ in the device adds $2GwG^\dagger$. The one-lead identity (2) survives, because its proof used Hermiticity only in the lead. A scattering calculation that returns absorbed carriers to the device needs a further injection term, and coherent lead states alone then do not give its density.

Identity (2), with and without absorption, and the two-lead sum were tested on random leads with $M=4$, three incoming modes on the left and decaying modes present, joined to a random 20-orbital device. The relative error of (2), in the Frobenius norm, was $2.0\times10^{-8}$. With random absorption of up to 0.2 model energy units per orbital it was $1.6\times10^{-8}$, while the two-lead sum missed $i(G-G^\dagger)$ by 59 percent of the latter's Frobenius norm.

## 6. Implementation

The scattering states can be found without forming $\Sigma$ or $G$. Let $P_L,P_R$ insert a vector on the left or right end slice, and let $D$ be the diagonal matrix of outgoing $\mu$. For each incident mode, solve

$$\begin{aligned}
(E-H)\psi-P_Lc_LU_LD_Lr-P_Rc_RU_RD_Rt&=P_Lc_L\mu_nu_n,\\
P_L^\dagger\psi-U_Lr&=u_n,\\
P_R^\dagger\psi-U_Rt&=0.
\end{aligned}$$

This needs $N_p$ right-hand sides, whereas forming $G\Gamma_LG^\dagger$ from the end-slice columns of $G$ needs $M$. If $\Gamma_L$ is first factorised as $BB^\dagger$, the Green-function route also needs only $N_p$. The self-energies for the comparison came from decimation, the repeated elimination of alternate lead slices, at $E+i\eta$. It uses no modes, so the two calculations are independent. The wire below used $\eta=10^{-6}$ meV; a finite $\eta$ makes the agreement approximate.

## 7. Worked example: a two-mode wire

The model is a GaAs-like wire with effective mass $0.067\,m_e$, hard walls 60 nm apart and device length 100 nm, at $E=10$ meV in a perpendicular field of 1 T. With $y$ measured from the wire's centre, a repulsive Gaussian impurity of height 15 meV and standard deviation 8 nm sits at $(x,y)=(50,10)$ nm. On a square mesh $a=2.5$ nm the hopping energy is $t_0=\hbar^2/(2ma^2)=90.985$ meV. There are $60/2.5-1=23$ orbitals per slice and 41 slices, or 943 sites. The field enters as a phase in the longitudinal coupling,

$$H_{x,x+a}=-t_0e^{-ieBay/\hbar}.$$

On this mesh the lowest subbands at $k=0$ lie at 1.709, 6.532 and 14.219 meV; in the continuum limit they lie at 1.711, 6.567 and 14.399 meV. Two modes are incoming at 10 meV, and $\Gamma_L$ has rank two. Their unit-norm vectors have overlap $|u_1^\dagger u_2|=0.143$ (0.145 on a 1.25 nm mesh), so they are not orthogonal, yet (9) holds to a relative error of $1.9\times10^{-8}$.

The velocities are $v_n=aJ_n/\hbar$. With $J_1=51.818$ meV and $J_2=35.622$ meV they are $1.97\times10^5$ and $1.35\times10^5$ m/s. At the site $(40,-10)$ nm,

$$\frac{0.035920}{51.818}+\frac{0.090593}{35.622}
=0.000693+0.002543=0.003236\ \text{meV}^{-1}.$$

The diagonal element of $G\Gamma_LG^\dagger$ there is also $0.003236$ meV$^{-1}$. Mode 2 supplies 79 percent: its probability at the site is 2.5 times larger, and its smaller flux gives a further factor of 1.45. Over the whole matrix, including off-diagonal elements, the relative difference is $9.0\times10^{-8}$.

Equation (12) was tested at this site on a 5 nm mesh, for left-injected electrons of one spin with all states from 9 to 11 meV filled. The energy and wave-number integrals both give $1.680\times10^{-4}$ nm$^{-2}$. This tests the equality, not the mesh: at a spacing of 1.25 nm the density is 1.7 percent lower.

The transmission probabilities are

| Incident mode | To right mode 1 | To right mode 2 | Sum |
|---|---:|---:|---:|
| 1 | 0.1610 | 0.2997 | 0.4607 |
| 2 | 0.2997 | 0.3614 | 0.6611 |

Thus $T=1.1218$. Reflection is 0.8782, and the two add to the number of incident modes.

The equal off-diagonal entries follow from symmetry. Complex conjugation reverses the field phase, and the mirror $x\to100\ \text{nm}-x$ restores it. The impurity is centred, so the combined operation leaves $H$ unchanged. It turns an incoming left mode into the outgoing right mode of the same number. If $S$ is the flux-normalised scattering matrix and $\Pi$ exchanges the leads, invariance requires $S\Pi S^*=\Pi$. Unitarity gives $(S^*)^{-1}=S^T$, hence $S=\Pi S^T\Pi$ and $S_{Rm,Ln}=S_{Rn,Lm}$. Moving the impurity along $x$ keeps the equality, because the wire and leads are uniform and the shift changes only phases in $S$. This holds as long as the Gaussian tails are not cut off by the device ends: the two entries differ by $10^{-5}$ with the impurity at $x=30$ nm and by 0.02 at $x=15$ nm. A potential with no mirror symmetry in $x$ would remove this argument.

The zero-temperature linear conductance is $(2e^2/h)T=86.9\ \mu$S. On meshes of 5, 2.5 and 1.25 nm, $T$ is 1.1316, 1.1218 and 1.1195. The last refinement changes it by $-0.0023$, so the model values are best quoted as $T\approx1.12$ and 87 $\mu$S. The same refinement shifts single table entries by up to 0.004, raises the velocity of mode 1 by 0.8 percent and lowers the spectral density per unit area at the chosen site by 0.3 percent.

**Relation to real wires.** The mass, width and energy are roughly typical of gated wires in GaAs heterostructures at low temperature. The impurity is a deliberately strong scatterer, higher than the electron energy; without it this uniform model would transmit both modes fully. The result is sensitive to the shape of the walls, which are soft in a gated wire: parabolic walls with $\hbar\omega_0=4.5$ meV, their floor lowered by 0.70 meV to keep nearly the same two lowest subband edges (1.706 and 6.51 meV), give $T\approx1.33$, a rise of 19 percent. Matching both edges exactly ($\hbar\omega_0=4.52$ meV, floor lowered by 0.71 meV) gives 1.32, and a change of 0.1 meV in $\hbar\omega_0$ moves $T$ by about 0.05. Moving the impurity 5 nm towards the centre line gives 1.30, a rise of 16 percent. Keeping hard walls but widening the channel to 65 nm, with the impurity fixed relative to the centre, gives 1.25, a rise of about 11.5 percent. The value 1.12 therefore belongs to this model and does not predict the transmission of a particular wire. The following changes, each made alone at the 2.5 nm mesh, have smaller effects:

- Uncertain screening can change both the height and the range of the impurity. Making it 10 percent higher or lower gives $T=1.08$ or 1.18; making its standard deviation 10 percent larger or smaller gives 1.07 or 1.20.
- A 6.4 percent heavier mass gives 1.139. This is a rough non-parabolic correction, $2\times0.64\ \text{eV}^{-1}\times0.050$ eV, including 40 meV of vertical confinement energy. Averaging the relation $E(1+\alpha E)=\hbar^2k^2/2m$, with $\alpha=0.64$ eV$^{-1}$, over the 10 meV above that confinement energy gives 5.8 percent instead, and $T=1.138$.
- Thermal averaging at 4.2 K, where $k_BT=0.362$ meV, gives 1.128.
- Spin splitting with $|g|=0.44$ is 0.025 meV and gives 1.121 and 1.123 for the two spins. On a 1.25 nm mesh both values are 0.002 lower, while their difference is unchanged.

For a rough high-quality mobility of $10^6$ cm$^2$/Vs, the mean free path at 10 meV is 8.7 $\mu$m. The device length is 1.1 percent of it, which supports the ballistic assumption if the wire is as clean as the material that mobility describes. The potential is prescribed, so its self-consistent response to the electrons is left out. All these errors belong to the shared description of the wire and its electrons, not to either method of solution: (2) makes the two methods agree, but does not make their common model accurate.

The numerical output follows.

## Calculated quantities

```
random lead: slice size 4, incoming modes 3
random lead: identity relative error 2.0e-08
absorbing device: identity error 1.6e-08
absorbing device: two-lead sum error 0.589
equal-mu lead: identity error 6.8e-09
mass 0.067 m_e, width 60.0 nm, length 100.0 nm
energy 10.0 meV, field 1.0 T, mesh 2.5 nm
impurity 15.0 meV, spread 8.0 nm, at (50.0, 10.0) nm
hopping energy 90.985 meV
subband edges (meV): 1.709 6.532 14.219
slice size 23, device sites 943
incoming modes = rank of Gamma_L: 2
overlap |u1^dagger u2| of incident modes: 0.1427
lemma error 2.5e-08, flux Gram error 1.9e-08
mode 1: J 51.8176 meV, velocity 1.9681 1e5 m/s
mode 2: J 35.6220 meV, velocity 1.3530 1e5 m/s
chosen site: (40.0, -10.0) nm
mode 1: |psi|^2 0.035920, |psi|^2/J 0.000693 1/meV
mode 2: |psi|^2 0.090593, |psi|^2/J 0.002543 1/meV
sum of mode terms at site 0.003236 1/meV
G Gamma_L G^dagger at site 0.003236 1/meV
whole-matrix identity relative error 9.0e-08
two-lead sum against i(G-G^dagger): error 6.8e-08
from mode 1 to right modes (fast, slow): 0.16099 0.29969
from mode 2 to right modes (fast, slow): 0.29969 0.36144
transmission: Green 1.121811, states 1.121811
reflection summed over modes 0.878189
conductance with spin 86.919 microsiemens
transmission at mesh 5, 2.5, 1.25 nm: 1.13162 1.12181 1.11951
shift from 2.5 to 1.25 nm mesh -0.00231
density window 9.0 to 11.0 meV, mesh 5.0 nm, one spin, left lead
density by E integral 1.679992e-04 1/nm2
density by k integral 1.679992e-04 1/nm2
thermal energy at 4.2 K 0.3619 meV, transmission 1.12789
spin splitting 0.0255 meV (|g| 0.44)
transmission of the two spins 1.12084 1.12278
non-parabolicity 0.64 1/eV, vertical energy 40.0 meV
mass rise 6.40 percent, transmission 1.13933
width 65 nm: transmission 1.25109
impurity 10 percent higher: transmission 1.08158
mobility 1e+06 cm2/Vs, mean free path 8.73 um
device length / mean free path 0.0115
```
